\section*{How the angular collapse of the resistivity responds to six changes}

\paragraph{The question.}
A layered crystal is rotated in a magnetic field of magnitude $B$, and its resistivity is recorded against the angle $\theta$ between the field and the $c$ axis. The curves for different $B$ are said to collapse if they fall on one master curve when plotted against a single combination of $B$ and $\theta$. How do the resistivity and the collapse respond when the field is tilted, the anisotropy is raised, the disorder is increased, the sample is warmed, the current is turned, or the rotation axis is misaligned? The setting is such a measurement on NdFeAsO$_{1-x}$F$_x$. The crystal is represented by a model superconductor with assumed parameters, and every number below belongs to the model.

\subsection*{Comments on the transformation}

\paragraph{What is being scaled.}
Take SI units, $z$ along $c$, and one order parameter $\psi$ of charge $q=-2e$, with mass $m$ in the layers and $M>m$ across them. Define $\varepsilon=1/\gamma=\sqrt{m/M}$. With $\boldsymbol\Pi=-i\hbar\nabla-q\mathbf A$, the Ginzburg--Landau functional is
\begin{equation}
F=\int d^3r\left[(a+\eta)|\psi|^2+\frac b2|\psi|^4
+\frac{|\Pi_x\psi|^2+|\Pi_y\psi|^2}{2m}+\frac{|\Pi_z\psi|^2}{2M}\right].
\label{eq:F}
\end{equation}
Here $a\propto T-T_c$, while $b$, $m$ and $M$ are independent of temperature. Point disorder is a Gaussian field of zero mean with $\langle\eta(\mathbf r)\eta(\mathbf r')\rangle=D\,\delta^3(\mathbf r-\mathbf r')$.

Two premises fix the range of validity. First, the coherence length along $c$ is large compared with the layer spacing, so that the crystal is a continuum. Second, the Ginzburg--Landau parameter obeys $\kappa\gg1$ and the field lies far above the lower critical field, and the induction is taken as uniform, $\mathbf B=\mu_0\mathbf H$. The vector potential is then prescribed, and the field energy is a constant that has been dropped from \eqref{eq:F}.

\paragraph{Why $A_z$ is rescaled together with $z$.}
The mass $M$ multiplies the whole operator $\Pi_z$, so both of its terms must acquire the same factor. Put
\begin{equation}
z=\varepsilon\tilde z,\qquad A_z=\tilde A_z/\varepsilon,
\label{eq:map}
\end{equation}
and leave $x$, $y$, $A_x$, $A_y$ and $\psi$ unchanged. Then $\Pi_z=\tilde\Pi_z/\varepsilon$, and $M\varepsilon^2=m$ turns the last term of \eqref{eq:F} into $|\tilde\Pi_z\psi|^2/2m$. The volume element is $d^3r=\varepsilon\,d^3\tilde r$, so $F=\varepsilon\tilde F$, where $\tilde F$ describes an isotropic superconductor with mass $m$ and the same $a$ and $b$. Any short-distance cutoff is taken to be isotropic in the scaled coordinates.

\paragraph{Where the angle enters.}
Each term of $B_x=\partial_yA_z-\partial_zA_y$ gains one factor $1/\varepsilon$, as does each term of $B_y$, whereas $B_z$ gains none. Hence $\tilde{\mathbf B}=(\varepsilon B_x,\varepsilon B_y,B_z)$. For $\mathbf B=B(\sin\theta,0,\cos\theta)$ the scaled field has magnitude and direction
\begin{equation}
\tilde B=\varepsilon_\theta B,\qquad
\varepsilon_\theta^2=\cos^2\theta+\varepsilon^2\sin^2\theta,\qquad
\tan\tilde\theta=\varepsilon\tan\theta .
\label{eq:field}
\end{equation}
One function measures both the tilt of the scaled field and the sensitivity of its magnitude to the anisotropy:
\begin{equation}
w(\theta)=\sin^2\tilde\theta=\frac{\varepsilon^2\sin^2\theta}{\varepsilon_\theta^2}
=-\frac{\partial\ln\varepsilon_\theta}{\partial\ln\gamma}.
\label{eq:w}
\end{equation}
It rises from 0 at $\theta=0$ to 1 at $\theta=\pi/2$ and equals $1/2$ at $\tan\theta=\gamma$.

\paragraph{Where the uniform field is needed.}
In the new variables the field energy density is $[(\tilde B_x^2+\tilde B_y^2)/\varepsilon^2+\tilde B_z^2]/2\mu_0$. The map has moved the anisotropy from the gradient term into this term. The scaled problem is isotropic because the second premise makes this term a constant.

\paragraph{Why temperature and disorder change.}
The Boltzmann weight is $\exp(-F/k_BT)=\exp(-\varepsilon\tilde F/k_BT)$, so the isotropic system fluctuates at $\tilde T=T/\varepsilon$. This substitution concerns the strength of the fluctuations; the coefficient $a$ keeps its value at the physical temperature. In the disorder correlator, $\delta(z-z')=\delta(\tilde z-\tilde z')/\varepsilon$ gives $\tilde D=D/\varepsilon$. Together these steps give the Blatter--Geshkenbein--Larkin rule for a scalar quantity $Q$:
\begin{equation}
Q(\theta,B,T,D)=s_Q\,Q_{\rm iso}\!\left(\varepsilon_\theta B,\frac T\varepsilon,\frac D\varepsilon\right).
\label{eq:rule}
\end{equation}
Volumes and energies have $s_Q=\varepsilon$, the factor in $d^3r$ and in $F$. A characteristic field $B_*$ is reached when $\varepsilon_\theta B_*$ equals its isotropic value, so such fields have $s_Q=1/\varepsilon_\theta$.

\paragraph{A check on the field factor.}
A charge with masses $(m,m,M)$ in the tilted field obeys $m\dot v_x=qv_yB_z$, $m\dot v_y=q(v_zB_x-v_xB_z)$ and $M\dot v_z=-qv_yB_x$. Eliminating $v_x$ and $v_z$ gives the cyclotron frequency $\omega_c=|q|B\varepsilon_\theta/m$. Without disorder, the mean-field upper critical field follows from the lowest Landau level, $\hbar\omega_c/2=|a|$:
\begin{equation}
B_{c2}(\theta)=\frac{2m|a|}{\hbar|q|\,\varepsilon_\theta}.
\label{eq:bc2}
\end{equation}
This confirms $s_Q=1/\varepsilon_\theta$ without use of the map.

\subsection*{Comments on the resistivity}

\paragraph{A resistivity needs an equation of motion.}
Assume relaxational dynamics with a real scalar coefficient $\Gamma$ and electric potential $V$:
\begin{equation}
\Gamma\left(\partial_t+\frac{iqV}{\hbar}\right)\psi=-\frac{\delta F}{\delta\psi^*}+\zeta .
\end{equation}
The noise has the correlator $\langle\zeta(\mathbf r,t)\zeta^*(\mathbf r',t')\rangle=2\Gamma k_BT\,\delta^3(\mathbf r-\mathbf r')\,\delta(t-t')$. Leave $t$ and $V$ unscaled. The functional derivative takes the isotropic form, and the spatial delta function again replaces $T$ by $T/\varepsilon$.

The electric field transforms like $\mathbf A$, so $E_z=\tilde E_z/\varepsilon$. The supercurrent $j_z=(q/M)\,{\rm Re}(\psi^*\Pi_z\psi)$ becomes $\varepsilon\tilde j_z$, and the in-plane components of both vectors are unchanged. Assume further that the normal conductivities obey $\sigma_c=\varepsilon^2\sigma_{ab}$. The normal current then transforms like the supercurrent, and $\nabla\cdot\mathbf j=0$ keeps its form. In linear response the resistivity tensor is
\begin{equation}
\rho=S^{-1}\tilde\rho\,S^{-1},\qquad S={\rm diag}(1,1,\varepsilon).
\label{eq:tensor}
\end{equation}

\paragraph{Which component collapses.}
After averaging over disorder, the isotropic medium has one preferred direction, $\mathbf n=\tilde{\mathbf B}/\tilde B$. The symmetric part of its resistivity is therefore $\rho_\perp(\delta_{ik}-n_in_k)+\rho_\parallel n_in_k$, where $\rho_\perp$ and $\rho_\parallel$ depend on $\tilde B$, $\tilde T$ and $\tilde D$. An antisymmetric part does not contribute to diagonal components. With $n_y=0$ and $n_x^2=w$, equation \eqref{eq:tensor} gives
\begin{equation}
\rho_{yy}=\rho_\perp,\qquad
\rho_{xx}=\rho_\perp-(\rho_\perp-\rho_\parallel)\,w(\theta).
\label{eq:comp}
\end{equation}
Neither $\tilde T$ nor $\tilde D$ contains $\theta$. For current along the rotation axis $y$, the resistivity at fixed temperature thus depends on angle and field through $\varepsilon_\theta B$ alone. This is the collapse, and it holds for any form of $\rho_\perp$. Below, $\rho$ without an index means $\rho_{yy}$.

\paragraph{A master curve for the model.}
The size of a response requires a form of $\rho_\perp$. Assume thermally activated vortex motion below the upper critical field, over a barrier proportional to a line energy ($\propto|a|$) times the vortex spacing ($\propto\tilde B^{-1/2}$):
\begin{equation}
\rho_\perp=\rho_0e^{-u},\qquad u=\frac{\tilde U}{k_B\tilde T},\qquad
\tilde U=U_0\left(1-\frac{T}{T_c}\right)\sqrt{\frac{B_0}{\tilde B}} .
\end{equation}
The prefactor $\rho_0$ is constant, and the law is used for $u>1$. By \eqref{eq:rule} the barrier of the crystal is $\varepsilon\tilde U$, and
\begin{equation}
u(\theta)=\frac{u_0}{\sqrt{\varepsilon_\theta}},\qquad
u_0=\frac{U_0(1-T/T_c)}{\gamma k_BT}\sqrt{\frac{B_0}{B}} .
\label{eq:u}
\end{equation}
The factor $\varepsilon$ enters once: either the barrier is multiplied by it or the temperature is divided by it.

The assumed parameters are $\gamma$ = 5, $T_c$ = 50 K, and $U_0$ = 750 meV at $B_0$ = 1 T. The reference state has $T$ = 40 K and $B$ = 9 T. At the three angles $\theta=0$, $\pi/3$ and $\pi/2$ the exponent $u$ is then 2.90, 3.99 and 6.49. Each change below starts from this state, and a change from $u$ to $u'$ multiplies $\rho$ by $e^{u-u'}$.

\subsection*{The six changes}

\paragraph{1. Tilt the field towards the layers.}
\emph{Reasoning.} Tilting lowers $\tilde B$ and leaves $\tilde T$ and $\tilde D$ unchanged. The barrier grows, so the resistivity falls. At $\theta=\pi/3$ we have $\varepsilon_\theta>\cos\theta=1/2$, so $u$ grows by less than $\sqrt2$, and $\rho$ keeps more than the fraction $\exp[-(\sqrt2-1)u_0]$ = 0.301 of its value at $\theta=0$.

\emph{Calculation.} Differentiating \eqref{eq:u} gives
\begin{equation}
\frac{\partial\ln\rho}{\partial\theta}
=-\frac u2\,\frac{(1-\varepsilon^2)\sin\theta\cos\theta}{\varepsilon_\theta^2},
\end{equation}
which is negative for $0<\theta<\pi/2$. At $\pi/3$, $\varepsilon_\theta$ = 0.529 and the resistivity is multiplied by 0.337. At $\pi/2$ the factor is 0.0277. Raising the field to $B/\varepsilon_\theta$, that is to 17.0 T and 45 T respectively, restores the original resistivity. For any strictly monotonic master curve, the ratio of the fields that give equal resistivity at $\pi/2$ and at 0 is $\gamma$.

\paragraph{2. Raise the anisotropy.}
Increase $M$ at fixed $m$, $a$, $b$, $D$, $\Gamma$ and $\sigma_{ab}$, with $\sigma_c$ following $\varepsilon^2\sigma_{ab}$.

\emph{Reasoning.} Two effects compete. The scaled temperature $\gamma T$ rises at every angle, which raises $\rho$. The scaled field falls with the logarithmic slope $-w$, which lowers $\rho$. The exponent $u$ contains the first power of $\tilde T$ and the square root of $\tilde B$, and $w\le1$, so the temperature prevails:
\begin{equation}
\frac{\partial\ln\rho}{\partial\ln\gamma}=u\left(1-\frac w2\right)>0 .
\label{eq:gam}
\end{equation}
For an assumed new value $\gamma'$ = 6, holding this slope constant predicts the factors 1.70, 1.99 and 1.81 at the three angles.

\emph{Calculation.} Inserting $\gamma'$ into both $u_0$ and $\varepsilon_\theta$ gives the exponents 2.42, 3.35 and 5.92. The resistivity is multiplied by 1.62, 1.89 and 1.76. At $\theta=0$ the field is unchanged by the map, and the whole effect comes from $\tilde T$. At $\pi/2$, equation \eqref{eq:bc2} shows that the upper critical field rises by the factor 1.20, so in this model a higher upper critical field accompanies a higher resistivity. The new curves collapse with the new $\varepsilon_\theta$, on a different master curve.

\paragraph{3. Increase the disorder.}
For this change, let the barrier carry the extra factor $(\tilde D/\tilde D_0)^s$, where $\tilde D_0$ is the reference value and $s$ = 0.75 is an assumed exponent.

\emph{Reasoning.} A larger $D$ raises the barrier and lowers $\rho$, with $\partial\ln\rho/\partial\ln D=-su$. The collapse survives because $\tilde D$ is independent of $\theta$. Since $\tilde D=\gamma D$, raising the anisotropy also strengthens the scaled disorder, and \eqref{eq:gam} becomes
\begin{equation}
\frac{\partial\ln\rho}{\partial\ln\gamma}=u\left(1-s-\frac w2\right).
\end{equation}
For $s=3/4$ this slope changes sign at $w=1/2$, that is at $\tan\theta=\gamma$. A more anisotropic crystal should now be more resistive for fields near $c$ and less resistive for fields near the layers.

\emph{Calculation.} Multiplying $D$ by 1.20 at fixed $\gamma$ multiplies $u$ by 1.15, and $\rho$ by 0.654 at $\theta=0$ and by 0.387 at $\pi/2$. Going instead from $\gamma$ to $\gamma'$ at fixed $D$ multiplies $\rho$ by 1.14 at $\theta=0$ and by 0.739 at $\pi/2$. The slope vanishes at $\theta$ = 78.7$^\circ$. The remaining changes use $s=0$ again.

\paragraph{4. Warm the sample.}
\emph{Reasoning.} Temperature acts twice. It strengthens the fluctuations through $\tilde T$, and it weakens the condensate through $a$. Both raise the resistivity:
\begin{equation}
\frac{\partial\ln\rho}{\partial T}=u\left(\frac1T+\frac1{T_c-T}\right).
\end{equation}
The second term is 4.0 times the first in the reference state. The response is proportional to $u$, so it is largest with the field in the layers. The scaled temperature, 200 K, exceeds $T_c$, but the isotropic system is superconducting because $a$ is evaluated at the physical temperature.

\emph{Calculation.} Warming to $T'$ = 41 K multiplies $u$ at every angle by
\begin{equation}
\frac{u'}{u}=\frac{T}{T'}\,\frac{T_c-T'}{T_c-T},
\end{equation}
which equals 0.878. The resistivity grows by the factors 1.42, 1.63 and 2.21 at the three angles. Each temperature has its own master curve, but $\varepsilon$ is common to all of them because $m/M$ is constant. A collapse that requires different $\gamma$ at different temperatures is therefore incompatible with the premises taken together.

\paragraph{5. Turn the current into the plane of rotation.}
Pass the current along $x$, and assume a constant ratio $r=\rho_\parallel/\rho_\perp$ = 0.2.

\emph{Reasoning.} The current now has a component along the scaled field, and for $r<1$ this lowers the resistivity. The relevant tilt is $\tilde\theta$, which at $\theta=\pi/3$ is 19.1$^\circ$. The reduction is proportional to $w$, so half of it occurs between $\tan\theta=\gamma$ and $\theta=\pi/2$. Because $w$ depends on the angle separately from $\varepsilon_\theta B$, the collapse is lost.

\emph{Calculation.} Equation \eqref{eq:comp} gives
\begin{equation}
\frac{\rho_{xx}}{\rho_{yy}}=1-(1-r)\,w(\theta),
\end{equation}
which is 1 at $\theta=0$, 0.914 at $\pi/3$ and 0.2 at $\pi/2$. Define an apparent anisotropy by matching the two end points, $\rho_{xx}(\pi/2,B)=\rho_{xx}(0,B/\gamma_{\rm app})$. With \eqref{eq:u} this reads $r\exp(-u_0\sqrt\gamma)=\exp(-u_0\sqrt{\gamma_{\rm app}})$, so
\begin{equation}
\gamma_{\rm app}=\left(\sqrt\gamma+\frac{\ln(1/r)}{u_0}\right)^2>\gamma .
\end{equation}
The result is 7.79 at 9 T and 6.79 at 4 T, against the true value 5. The excess grows with field because $u_0\propto B^{-1/2}$, so no single anisotropy matches the end points at both fields.

\paragraph{6. Misalign the rotation axis.}
Return the current to $y$, and tip the rotation axis out of the layers by an angle $\alpha$. At rotation angle $\varphi$ the field is $B(\sin\varphi,\cos\varphi\sin\alpha,\cos\varphi\cos\alpha)$.

\emph{Reasoning.} The field still lies in the layers at $\varphi=\pi/2$, but it misses the $c$ axis by $\alpha$ at $\varphi=0$. The smallest scaled field is unchanged and the largest is reduced, so the anisotropy is underestimated. The effect is even in $\alpha$ and starts at second order.

\emph{Calculation.} Scaling the in-plane components by $\varepsilon$ gives
\begin{equation}
\frac{\tilde B^2}{B^2}=\varepsilon_\alpha^2\cos^2\varphi+\varepsilon^2\sin^2\varphi
=\varepsilon_\alpha^2\left(\cos^2\varphi+\frac{\sin^2\varphi}{\gamma_{\rm app}^2}\right),
\label{eq:mis}
\end{equation}
where $\varepsilon_\alpha$ is $\varepsilon_\theta$ at $\theta=\alpha$ and now
\begin{equation}
\gamma_{\rm app}=\gamma\varepsilon_\alpha
=\gamma\left[1-\tfrac12(1-\varepsilon^2)\alpha^2+O(\alpha^4)\right].
\end{equation}
Equation \eqref{eq:mis} has the form of \eqref{eq:field} up to a constant factor, so $\rho_\perp$ still collapses, with $\gamma_{\rm app}$ in place of $\gamma$. For $\alpha$ = 10$^\circ$, $\gamma_{\rm app}$ = 4.93, which is lower than $\gamma$ by 1.46 percent.

The scaled field also acquires a component along the current, so that $\rho_{yy}=\rho_\perp[1-(1-r)n_y^2]$ with $n_y=\varepsilon B\cos\varphi\sin\alpha/\tilde B$. By \eqref{eq:mis}, $\tilde B^2\ge B^2\varepsilon_\alpha^2\cos^2\varphi$, and hence $n_y^2\le w(\alpha)$. With the ratio $r$ assumed above, $\rho_{yy}$ departs from the master curve by at most $(1-r)\,w(\alpha)$, or 0.099 percent. A collapse of that quality is therefore compatible with an error of 1.46 percent in the anisotropy.